# Rotational invariance and the first moments of force constants: verification in Python

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
# Born-Huang rotational condition with forces (Hartree atomic units).
# F_ia = -dE/dR_ia, Phi_ia,jb = d2E/dR_ia dR_jb, M_ia,bc = sum_j Phi_ia,jb (R_j-R_i)_c.
# Claim for a translation- and rotation-invariant E at any geometry:
#   M_ia,bc - M_ia,cb = delta_ac F_ib - delta_ab F_ic.
# For a ring of radius R with radial forces F_r the three rotations are Hessian
# eigenvectors with eigenvalue -F_r/R = E'(R)/(6R).
# Crystal: C(q) = sum Phi exp(i q.r), r = R_l + tau_k' - tau_k, M = slope of Im C,
# and M = -dF/d(eta) for the homogeneous deformation x -> (1+eta) x.
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.optimize import brentq
from scipy.special import erfc
from pyscf import gto, scf, dft, lib, grad, hessian
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
I3 = np.eye(3)
CM = pc['hartree-inverse meter relationship'][0] / 100
MP = pc['proton-electron mass ratio'][0]
amax = lambda a: float(np.abs(a).max())
vec = lambda v: " ".join("%.6f" % t for t in v)
antisym = lambda M: M - M.swapaxes(-1, -2)
force_term = lambda F: np.einsum('ac,ib->iabc', I3, F) - np.einsum('ab,ic->iabc', I3, F)

def ring(R):
    p = np.arange(6) * np.pi / 3
    return R * np.c_[np.cos(p), np.sin(p), 0 * p]

def run_scf(X, grid=None):
    mol = gto.M(atom=[('H', tuple(x)) for x in X], unit='Bohr', basis='6-31g', verbose=0)
    if grid is None:
        mf = scf.RHF(mol); mf.conv_tol = 1e-12
    else:
        mf = dft.RKS(mol); mf.xc = 'lda,vwn'; mf.grids.atom_grid = grid; mf.conv_tol = 1e-10
    mf.chkfile = None
    mf.kernel()
    assert mf.converged
    return mf

forces = lambda mf: -mf.nuc_grad_method().kernel()
radial = lambda X, F: float(np.mean(np.sum(X * F, 1) / np.linalg.norm(X, axis=1)))
moment = lambda Phi, X: np.einsum('ijab,jc->iabc', Phi, X)
matrix = lambda Phi: Phi.transpose(0, 2, 1, 3).reshape(18, 18)
wavenumber = lambda lam: "%.1f%s" % (np.sqrt(abs(lam) / MP) * CM, "i" if lam < 0 else "")

def rotation_eigenvalues(Phi, X):
    H = matrix(Phi); e, v = np.linalg.eigh((H + H.T) / 2)
    Q = np.linalg.qr(np.array([np.cross(w, X).ravel() for w in I3]).T)[0]
    pick = np.argsort(np.sum((Q.T @ v) ** 2, 0))[-3:]
    return np.sort(e[pick]), e

TOL = 1e-5  # limited by the convergence of the coupled-perturbed equations
print("proton/electron mass = %.4f ; 1 hartree = %.2f cm^-1" % (MP, CM))
print("H6 ring, RHF/6-31G")
for R in (1.6, 2.2):
    X = ring(R); mf = run_scf(X); F = forces(mf); Phi = mf.Hessian().kernel()
    h = 0.01
    E = {k: run_scf(ring(R + k * h)).e_tot for k in (-2, -1, 1, 2)}
    dE = (8 * (E[1] - E[-1]) - (E[2] - E[-2])) / (12 * h)
    lam = dE / (6 * R); rot, e = rotation_eigenvalues(Phi, X)
    assert abs(dE + 6 * radial(X, F)) < 1e-6
    assert amax(rot - lam) < TOL and abs(lam) > 1e-3
    assert np.sum(np.abs(e) < TOL) == 3
    assert (lam < 0) == (R < 1.9)
    print("R = %.1f bohr: E = %.6f Ha, dE/dR = %.6f Ha/bohr, F_r = %.6f Ha/bohr" % (R, mf.e_tot, dE, radial(X, F)))
    print("  E'/(6R) = %.6f Ha/bohr^2 -> %s cm^-1" % (lam, wavenumber(lam)))
    print("  rotation eigenvalues = %s Ha/bohr^2; zero modes = %d" % (vec(rot), np.sum(np.abs(e) < TOL)))
R0 = brentq(lambda R: radial(ring(R), forces(run_scf(ring(R)))), 1.6, 2.2, xtol=1e-10)
mf = run_scf(ring(R0)); Phi = mf.Hessian().kernel(); e = rotation_eigenvalues(Phi, ring(R0))[1]
assert np.sum(np.abs(e) < TOL) == 6 and amax(antisym(moment(Phi, ring(R0)))) < TOL
print("R0 = %.5f bohr: E = %.6f Ha, zero modes = %d" % (R0, mf.e_tot, np.sum(np.abs(e) < TOL)))
print("  max antisym moment = %.1e Ha/bohr, max moment = %.4f Ha/bohr"
      % (amax(antisym(moment(Phi, ring(R0)))), amax(moment(Phi, ring(R0)))))

d1, d3, shift = np.array([.3, .2, .25]), np.array([-.1, .2, -.3]), np.array([3., -2., 1.])
X = ring(2.0); X[0] += d1; X[2] += d3
mf = run_scf(X); F = forces(mf); Phi = mf.Hessian().kernel()
A = antisym(moment(Phi, X)); res = amax(A - force_term(F))
res_shift = amax(antisym(moment(Phi, X + shift)) - force_term(F))
assert amax(Phi.sum(1)) < TOL and amax(np.cross(X, F).sum(0)) < 1e-6
assert res < TOL and res_shift < 5 * TOL and amax(A) > 1e-2
w = np.array([1., 2., 2.]) / 3; t = np.cross(w, X).ravel()
curv = t @ matrix(Phi) @ t; virial = -np.sum(np.sum(X * F, 1) - (X @ w) * (F @ w))
assert abs(curv - virial) < 1e-4 and amax(matrix(Phi) @ t + np.cross(w, F).ravel()) < TOL
print("distorted R = 2.0 ring: atom1 +", d1, "atom3 +", d3, "bohr")
print("  F(atom1) = %s Ha/bohr" % vec(F[0]))
print("  atom1 antisym x,xy; y,xy; z,xy = %s Ha/bohr" % vec(A[0, :, 0, 1]))
print("  residual with force term = %.1e, without = %.4f Ha/bohr" % (res, amax(A)))
print("  residual, origin moved by", shift, "bohr = %.1e Ha/bohr" % res_shift)
print("  axis (1,2,2)/3: t.Phi.t = %.6f Ha, force formula = %.6f Ha" % (curv, virial))

print("H6 ring, LDA (Slater+VWN5)/6-31G, R = 2.2 bohr")
lda_res = []
for grid in ((20, 50), (50, 302)):
    X = ring(2.2); mf = run_scf(X, grid); F = forces(mf); Phi = mf.Hessian().kernel()
    lda_res.append(amax(antisym(moment(Phi, X)) - force_term(F)))
    lam = -radial(X, F) / 2.2; rot = rotation_eigenvalues(Phi, X)[0]
    print("grid %s: F_r = %.6f, residual = %.1e Ha/bohr" % (grid, radial(X, F), lda_res[-1]))
    print("  -F_r/R = %.6f Ha/bohr^2 -> %s cm^-1; eigenvalues = %s" % (lam, wavenumber(lam), vec(rot)))
# tolerance set by the space-fixed quadrature and omitted weight derivatives
assert lda_res[1] < 5e-4 and lda_res[1] < lda_res[0] and amax(rot - lam) < 5e-4 and lam > 5e-3

# Embedded-atom model: V = A c^4 rc^2/s, rho_i = sum w_j c^4, U = -B sqrt(rho), c = 1 - s/rc^2, s = r^2
cell = np.array([[5., 0, 0], [.5, 5.5, 0], [.5, 1., 6.]]); tau = np.array([[0., 0, 0], [2., 2.5, 3.5]])
vol = np.linalg.det(cell); rc, Ap, B, wk = 7.0, 0.02, 0.1, np.array([1., 2.]); sc = rc ** 2
def integer_grid(n):
    return np.array(np.meshgrid(*[np.arange(-n, n + 1)] * 3)).reshape(3, -1).T.astype(float)
lat = integer_grid(5) @ cell
pos = np.vstack([lat + tau[0], lat + tau[1]]); Rl = np.vstack([lat, lat]); kind = np.repeat([0, 1], len(lat))
keep = np.min([np.linalg.norm(pos - s, axis=1) for s in tau], 0) < 2 * rc + 1  # covers the range of Phi
pos, Rl, kind = pos[keep], Rl[keep], kind[keep]; wt = wk[kind]; N = len(pos)
centre = [int(np.argmin(np.linalg.norm(pos - s, axis=1))) for s in tau]

def model(x, G):  # site energies and gradient; G is the metric of the pair term
    d = x[:, None] - x[None]; off = ~np.eye(N, dtype=bool); dG = d @ G
    s = np.sum(d * d, -1); sp = np.sum(d * dG, -1) + np.eye(N)
    c = np.where(off & (s.real < sc), 1 - s / sc, 0); cp = np.where(off & (sp.real < sc), 1 - sp / sc, 0)
    rho = c ** 4 @ wt; dU = -B / (2 * np.sqrt(rho))
    dV = -Ap * (4 * cp ** 3 / sp + sc * cp ** 4 / sp ** 2)
    de = -4 * c ** 3 / sc * (dU[:, None] * wt[None] + dU[None] * wt[:, None])
    g = 2 * np.sum(dV[..., None] * dG + de[..., None] * d, 1)
    return 0.5 * np.sum(Ap * sc * cp ** 4 / sp, 1) - B * np.sqrt(rho), g

cs = 1e-20
def crystal(G):
    F = -model(pos, G)[1][centre]; Phi = np.zeros((2, 3, N, 3))
    for k in range(2):
        for a in range(3):
            x = pos.astype(complex); x[centre[k], a] += 1j * cs
            en, g = model(x, G); Phi[k, a] = g.imag / cs
            assert abs(en.sum().imag / cs + F[k, a]) < 1e-12
    M = np.einsum('kajb,kjc->kabc', Phi, pos[None] - tau[:, None])
    return F, Phi, M

print("model crystal: cell", cell.tolist(), "bohr, volume %.1f bohr^3" % vol)
print("  tau2 =", tau[1], "bohr, rc = %.1f bohr, A = %.2f Ha, B = %.1f Ha, w =" % (rc, Ap, B), wk)
F, Phi, M = crystal(I3)
q, h = 1e-4, 1e-5
Mq, Md, sig = np.zeros_like(M), np.zeros_like(M), np.zeros((3, 3))
for b in range(3):
    for c in range(3):
        eta = np.outer(I3[b], I3[c])
        Md[:, :, b, c] = (model(pos + h * pos @ eta.T, I3)[1] - model(pos - h * pos @ eta.T, I3)[1])[centre] / (2 * h)
        sig[b, c] = model(pos + 1j * cs * pos @ eta.T, I3)[0][centre].sum().imag / cs / vol
        for k in range(2):
            wave = np.outer(np.sin(q * (pos - tau[k])[:, c]), I3[b])
            Mq[k, :, b, c] = model(pos + 1j * cs * wave, I3)[1][centre[k]].imag / cs / q
res = amax(antisym(M) - force_term(F))
wrong = amax(antisym(np.einsum('kajb,jc->kabc', Phi, Rl)) - force_term(F))
assert amax(F) > 1e-4 and amax(sig) > 1e-6 and amax(sig - sig.T) < 1e-13 and amax(F.sum(0)) < 1e-12
assert amax(Phi.sum(2)) < 1e-12 and res < 1e-11 and amax(M.sum(0)) < 1e-11
assert amax(Mq - M) < 1e-6 and amax(Md - M) < 1e-6 and wrong > 1e-4
print("  F(atom1) = %s Ha/bohr; trace(stress)/3 = %.3e Ha/bohr^3" % (vec(F[0]), np.trace(sig) / 3))
print("  atom1 antisym x,xy; y,xy; z,xy = %s Ha/bohr" % vec(antisym(M)[0, :, 0, 1]))
print("  residual = %.1e, max M = %.4f, max sum_k M = %.1e Ha/bohr" % (res, amax(M), amax(M.sum(0))))
print("  |q slope - M| = %.1e, |deformation - M| = %.1e Ha/bohr" % (amax(Mq - M), amax(Md - M)))
print("  residual with lattice-vector phase only = %.4f Ha/bohr" % wrong)
gz = 1.3
Fa, Pa, Ma = crystal(np.diag([1, 1, gz])); bad = amax(antisym(Ma) - force_term(Fa))
assert amax(Pa.sum(2)) < 1e-12 and bad > 1e-4 and amax(Ma.sum(0)) < 1e-11
print("  pair metric zz = %.1f: acoustic sum = %.1e Ha/bohr^2" % (gz, amax(Pa.sum(2))))
print("    residual = %.4f, max sum_k M = %.1e Ha/bohr" % (bad, amax(Ma.sum(0))))

# Point charges +1,-1, Ewald sums without G=0. The same-sublattice block is real
# (inversion) and gives no force, so only the inter-sublattice block is needed.
ZZ = -1.0; L = integer_grid(4) @ cell
Gv = integer_grid(6); Gv = Gv[np.any(Gv != 0, 1)] @ (2 * np.pi * np.linalg.inv(cell).T)
def ewald(t, eta, qv=np.zeros(3)):  # pair energy, force on atom 1, block C_12(q)
    r = L + t; rn = np.linalg.norm(r, axis=1); n = r / rn[:, None]
    ec = erfc(eta * rn); g = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * rn) ** 2)
    p1 = -ec / rn ** 2 - g / rn; p2 = 2 * ec / rn ** 3 + 2 * g / rn ** 2 + 2 * eta ** 2 * g
    hk = lambda k: 4 * np.pi / vol * np.exp(-np.sum(k * k, 1) / (4 * eta ** 2)) / np.sum(k * k, 1)
    en = np.sum(ec / rn) + hk(Gv) @ np.cos(Gv @ t)
    f = p1 @ n - (hk(Gv) * np.sin(Gv @ t)) @ Gv
    ph = np.exp(1j * r @ qv); k = Gv - qv
    C = -np.einsum('l,la,lb->ab', ph * (p2 - p1 / rn), n, n) - I3 * np.sum(ph * p1 / rn)
    C = C + np.einsum('g,ga,gb->ab', hk(k) * np.exp(1j * Gv @ t), k, k)
    return ZZ * en, ZZ * f, ZZ * C
t0 = tau[1]; h = 1e-4
Ffd = np.array([(ewald(t0 + h * u, .4)[0] - ewald(t0 - h * u, .4)[0]) / (2 * h) for u in I3])
Cfd = -np.array([(ewald(t0 + h * u, .4)[1] - ewald(t0 - h * u, .4)[1]) / (2 * h) for u in I3]).T
assert amax(Ffd - ewald(t0, .5)[1]) < 1e-7 and amax(Cfd - ewald(t0, .5)[2]) < 1e-7
Me = {eta: np.stack([ewald(t0, eta, q * u)[2].imag / q for u in I3], -1)[None] for eta in (.4, .5)}
res = amax(antisym(Me[.5]) - force_term(Ffd[None]))
assert amax(Me[.4] - Me[.5]) < 1e-6 and res < 1e-6 and amax(Ffd) > 1e-3
print("point charges +1,-1 in the same cell, Ewald eta = 0.4, 0.5 1/bohr")
print("  F(atom1) = %s Ha/bohr" % vec(Ffd))
print("  atom1 antisym x,xy; y,xy; z,xy = %s Ha/bohr" % vec(antisym(Me[.5])[0, :, 0, 1]))
print("  residual = %.1e, eta dependence of M = %.1e Ha/bohr" % (res, amax(Me[.4] - Me[.5])))
print("all assertions hold")
```

Output:

```
proton/electron mass = 1836.1527 ; 1 hartree = 219474.63 cm^-1
H6 ring, RHF/6-31G
R = 1.6 bohr: E = -3.188057 Ha, dE/dR = -0.356557 Ha/bohr, F_r = 0.059426 Ha/bohr
  E'/(6R) = -0.037141 Ha/bohr^2 -> 987.1i cm^-1
  rotation eigenvalues = -0.037141 -0.037141 -0.037141 Ha/bohr^2; zero modes = 3
R = 2.2 bohr: E = -3.197482 Ha, dE/dR = 0.181189 Ha/bohr, F_r = -0.030198 Ha/bohr
  E'/(6R) = 0.013726 Ha/bohr^2 -> 600.1 cm^-1
  rotation eigenvalues = 0.013726 0.013726 0.013726 Ha/bohr^2; zero modes = 3
R0 = 1.87721 bohr: E = -3.231012 Ha, zero modes = 6
  max antisym moment = 3.0e-12 Ha/bohr, max moment = 0.2240 Ha/bohr
distorted R = 2.0 ring: atom1 + [0.3  0.2  0.25] atom3 + [-0.1  0.2 -0.3] bohr
  F(atom1) = -0.035599 0.008403 -0.010522 Ha/bohr
  atom1 antisym x,xy; y,xy; z,xy = -0.008403 -0.035599 -0.000000 Ha/bohr
  residual with force term = 3.7e-15, without = 0.0356 Ha/bohr
  residual, origin moved by [ 3. -2.  1.] bohr = 7.2e-15 Ha/bohr
  axis (1,2,2)/3: t.Phi.t = 0.218687 Ha, force formula = 0.218687 Ha
H6 ring, LDA (Slater+VWN5)/6-31G, R = 2.2 bohr
grid (20, 50): F_r = -0.024178, residual = 1.6e-03 Ha/bohr
  -F_r/R = 0.010990 Ha/bohr^2 -> 536.9 cm^-1; eigenvalues = 0.010367 0.010425 0.011197
grid (50, 302): F_r = -0.024105, residual = 3.0e-06 Ha/bohr
  -F_r/R = 0.010957 Ha/bohr^2 -> 536.1 cm^-1; eigenvalues = 0.010955 0.010957 0.010957
model crystal: cell [[5.0, 0.0, 0.0], [0.5, 5.5, 0.0], [0.5, 1.0, 6.0]] bohr, volume 165.0 bohr^3
  tau2 = [2.  2.5 3.5] bohr, rc = 7.0 bohr, A = 0.02 Ha, B = 0.1 Ha, w = [1. 2.]
  F(atom1) = -0.010314 -0.009183 0.017392 Ha/bohr; trace(stress)/3 = 6.523e-04 Ha/bohr^3
  atom1 antisym x,xy; y,xy; z,xy = 0.009183 -0.010314 -0.000000 Ha/bohr
  residual = 2.8e-17, max M = 0.0969, max sum_k M = 3.5e-17 Ha/bohr
  |q slope - M| = 1.3e-09, |deformation - M| = 1.6e-11 Ha/bohr
  residual with lattice-vector phase only = 0.1222 Ha/bohr
  pair metric zz = 1.3: acoustic sum = 7.5e-18 Ha/bohr^2
    residual = 0.0090, max sum_k M = 2.1e-17 Ha/bohr
point charges +1,-1 in the same cell, Ewald eta = 0.4, 0.5 1/bohr
  F(atom1) = 0.019401 0.023306 -0.037890 Ha/bohr
  atom1 antisym x,xy; y,xy; z,xy = -0.023306 0.019401 0.000000 Ha/bohr
  residual = 1.2e-09, eta dependence of M = 4.3e-14 Ha/bohr
all assertions hold
```
